# Vavilov's Energy-Loss Law and Its Landau and Gaussian Limits: a numerical check

```python
"""Energy-loss distribution of a fast heavy ion with a finite maximum transfer.

Result under test: if the number of collisions in the layer with transfer e is
    xi * (1/e**2 - beta2/(e*e_max)) de,   0 < e <= e_max,
then the Laplace transform of the loss density is exp(-s*mean + K), where
    K = kappa*(1 - exp(-z) - (1+beta2)*z + (z+beta2)*Ein(z)),
    z = s*e_max, kappa = xi/e_max, Ein(z) = ln z + Euler gamma + E1(z).
It tends to the Landau law for small kappa and to a Gaussian for large kappa.
xi: collision energy scale of the layer; beta2: (v/c)**2; deviation: loss - mean.
The example treats 10 MeV protons in silicon (energies in eV, lengths in angstrom).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1

EULER = np.euler_gamma


def ein(z):
    return np.log(z) + EULER + exp1(z)


def transfer_integral(s, top, slope):
    """Closed form of int_0^top (exp(-s e)-1+s e)*(1/e**2 - slope/e) de."""
    z = s * top
    return (1 - z - np.exp(-z) + z * ein(z)) / top - slope * (z - ein(z))


def vavilov_exponent(xi, e_max, beta2):
    return lambda s: xi * transfer_integral(s, e_max, beta2 / e_max)


def make_density(exponent, kappa, e_max, finer=1.0):
    """Density of the deviation from the mean, by Fourier inversion."""
    step = 2 * np.pi / ((12 + 20 * np.sqrt(kappa)) * e_max * finer)
    top = finer * (30 / kappa + 10 / np.sqrt(kappa)) / e_max
    omega = step * np.arange(1, int(top / step) + 1)
    transform = np.exp(exponent(1j * omega))

    def density(deviation):
        points = np.atleast_1d(np.asarray(deviation, dtype=float))
        out = np.empty(points.size)
        for i in range(0, points.size, 100):
            phase = np.exp(1j * np.outer(points[i:i + 100], omega))
            out[i:i + 100] = step / np.pi * (0.5 + (phase @ transform).real)
        return out
    return density


NODES, WEIGHTS = np.polynomial.legendre.leggauss(800)
NODES, WEIGHTS = 30 * (NODES + 1), 30 * WEIGHTS


def landau_density(lam):
    """Landau density from its real integral; negligible below -3.4."""
    lam = np.atleast_1d(np.asarray(lam, dtype=float))
    safe = np.maximum(lam, -3.4)
    kernel = np.exp(-NODES * np.log(NODES) - np.outer(safe, NODES))
    value = kernel @ (WEIGHTS * np.sin(np.pi * NODES)) / np.pi
    return np.where(lam < -3.4, 0.0, value)


def landau_offset(kappa, beta2):
    """deviation/xi minus the Landau variable."""
    return 1 - EULER + beta2 + np.log(kappa)


def mode_and_width(density, low, high):
    grid = np.linspace(low, high, 500)
    i = int(np.argmax(density(grid)))
    found = minimize_scalar(lambda d: -density(d)[0], method="bounded",
                            bounds=(grid[i - 1], grid[i + 1]),
                            options={"xatol": 1e-7 * (high - low)})
    mode = found.x
    half = density(mode)[0] / 2

    def above_half(d):
        return density(d)[0] - half
    return mode, brentq(above_half, mode, high) - brentq(above_half, low, mode)


def simulate(rng, ions, xi, e_max, beta2, shells):
    """Sum random collisions; shell = (electron fraction, edge, soft weight)."""
    loss = np.zeros(ions)
    for fraction, edge, soft in shells:
        loss += edge * rng.poisson(xi * fraction * soft / edge, ions)
        span = 1 / edge - 1 / e_max
        count = rng.poisson(xi * fraction * span, ions)
        owner = np.repeat(np.arange(ions), count)
        energy = 1 / (1 / edge - rng.random(owner.size) * span)
        keep = rng.random(owner.size) > beta2 * energy / e_max
        loss += np.bincount(owner[keep], energy[keep], minlength=ions)
    return loss


def mean_loss(xi, e_max, beta2, shells):
    return xi * sum(f * (soft + np.log(e_max / edge)
                         - beta2 * (1 - edge / e_max))
                    for f, edge, soft in shells)


def cdf_gap_to_samples(deviation, density, low, high):
    grid = np.linspace(low, high, 2000)
    cdf = cumulative_trapezoid(density(grid), grid, initial=0)
    ordered = np.sort(deviation)
    rank = (np.arange(ordered.size) + 0.5) / ordered.size
    return np.max(np.abs(np.interp(ordered, grid, cdf) - rank))


# ---- collision law from classical trajectories (atomic units, ion at rest)
speed, start = 20.0, 20.0
worst_collision = 0.0
for impact in (0.002, 0.004, 0.01):
    def motion(t, y):
        r3 = np.hypot(y[0], y[1])**3
        return [y[2], y[3], -y[0] / r3, -y[1] / r3]
    path = solve_ivp(motion, (0, 2 * start / speed), [-start, impact, speed, 0],
                     method="DOP853", rtol=1e-10, atol=1e-12)
    vx, vy = path.y[2:, -1]
    transfer = 0.5 * ((vx - speed)**2 + vy**2)
    area = 2 * np.pi / speed**2 * (1 / transfer - 1 / (2 * speed**2))
    worst_collision = max(worst_collision, abs(area / (np.pi * impact**2) - 1))
assert worst_collision < 3e-3   # finite starting distance

# ---- closed exponent against direct quadrature of its definition
mp.mp.dps = 30
worst_exponent = 0.0
for z, b2 in ((2.5, 0.3), (7j, 0.9), (40j, 0.5), (3 + 5j, 0.0)):
    direct = mp.quad(lambda u: (mp.exp(-z * u) - 1 + z * u) * (1 - b2 * u) / u**2,
                     mp.linspace(0, 1, 9), method="gauss-legendre")
    closed = transfer_integral(complex(z), 1.0, b2)
    worst_exponent = max(worst_exponent, abs(complex(direct) - closed))
assert worst_exponent < 1e-10

# ---- cumulants of the inverted density
kap, b2 = 0.8, 0.6
density = make_density(vavilov_exponent(kap, 1.0, b2), kap, 1.0)
grid = np.linspace(-5, 13, 1801)
values = density(grid)
m0, m1, m2, m3, m4 = [trapezoid(values * grid**r, grid) for r in range(5)]
assert abs(m0 - 1) < 1e-7 and abs(m1) < 1e-7
for r, measured in ((2, m2), (3, m3), (4, m4 - 3 * m2**2)):
    assert abs(measured / (kap * (1 / (r - 1) - b2 / r)) - 1) < 1e-5

# ---- density against a collision-by-collision simulation
rng = np.random.default_rng(7)
kap, b2 = 0.3, 0.8
free = [(1.0, 0.02 * kap, 0.0)]
sample = simulate(rng, 100000, kap, 1.0, b2, free) - mean_loss(kap, 1.0, b2, free)
density = make_density(vavilov_exponent(kap, 1.0, b2), kap, 1.0)
gap_free = cdf_gap_to_samples(sample, density, -3.0, 7.0)
assert gap_free < 0.008         # sampling noise plus the low-energy cutoff

# ---- thin limit: factor exp(kappa) at beta = 0, and the beta2 shift
kap = 0.02
lam = np.array([-1.5, 0.0, 3.0, 10.0])
density = make_density(vavilov_exponent(kap, 1.0, 0.0), kap, 1.0)
ratio = kap * density(kap * (lam + landau_offset(kap, 0.0))) / landau_density(lam)
assert np.max(np.abs(ratio / np.exp(kap) - 1)) < 1e-6
lam = np.linspace(-2.5, 8, 22)
thin_errors = []
for kap in (0.02, 0.002):
    density = make_density(vavilov_exponent(kap, 1.0, 0.5), kap, 1.0)
    scaled = kap * density(kap * (lam + landau_offset(kap, 0.5)))
    thin_errors.append(np.max(np.abs(scaled - landau_density(lam))))
    assert thin_errors[-1] < kap * (1 + 0.5 * np.log(1 / kap))
assert thin_errors[1] < thin_errors[0] / 4

# ---- thick limit: Gaussian, with leading error set by the skewness
t = np.linspace(-5, 5, 1001)
normal = np.exp(-t**2 / 2) / np.sqrt(2 * np.pi)
thick_errors = []
for kap in (100.0, 400.0):
    b2 = 0.5
    sigma = np.sqrt(kap * (1 - b2 / 2))
    skew = (1 / 2 - b2 / 3) / (1 - b2 / 2)**1.5 / np.sqrt(kap)
    density = make_density(vavilov_exponent(kap, 1.0, b2), kap, 1.0)
    thick_errors.append(np.max(np.abs(sigma * density(sigma * t) - normal)))
    expected = skew / 6 * np.max(np.abs((t**3 - 3 * t) * normal))
    assert abs(thick_errors[-1] / expected - 1) < 0.1   # next order in 1/kappa

# ---- worked example: protons in silicon, rough typical material inputs
HARTREE = const.value("Hartree energy in eV")
BOHR = const.value("Bohr radius") * 1e10
ELECTRON_REST = const.m_e * const.c**2 / const.e
PROTON_REST = const.m_p * const.c**2 / const.e
beam_energy = 10e6
atomic_number, atom_density, silicon_mass = 14, 0.050, 28.1
shell_data = [(4, 17.0), (8, 250.0), (2, 3200.0)]   # electrons, energy in eV


def beam(kinetic):
    """Return beta2, maximum transfer, xi per angstrom, and bound shells."""
    gamma = 1 + kinetic / PROTON_REST
    beta2 = 1 - 1 / gamma**2
    ratio = ELECTRON_REST / PROTON_REST
    scale = 2 * ELECTRON_REST * beta2 * gamma**2
    e_max = scale / (1 + 2 * gamma * ratio + ratio**2)
    v2 = beta2 / const.alpha**2
    electrons = atomic_number * atom_density * BOHR**3
    xi_rate = 2 * np.pi * electrons / v2 * HARTREE / BOHR
    shells = [(n / atomic_number, edge, np.log(scale / edge) - beta2)
              for n, edge in shell_data]
    return beta2, e_max, xi_rate, shells


beta2, e_max, xi_rate, shells = beam(beam_energy)
mean_excitation = np.exp(sum(f * np.log(edge) for f, edge, soft in shells))


def bound_exponent(xi):
    slope = beta2 / e_max

    def exponent(s):
        total = 0
        for f, edge, soft in shells:
            hard = transfer_integral(s, e_max, slope) - transfer_integral(s, edge, slope)
            total = total + f * (hard + soft / edge * (np.exp(-s * edge) - 1 + s * edge))
        return xi * total
    return exponent


landau_mode, landau_width = mode_and_width(landau_density, -3.2, 15.0)
print(f"proton energy {beam_energy:.3g} eV, beta^2 {beta2:.5f}")
print(f"silicon atoms {atom_density:.3f} per A^3, Z {atomic_number}")
print(f"maximum transfer {e_max:.1f} eV")
print(f"xi per length {xi_rate:.5f} eV/A")
for number, edge in shell_data:
    print(f"model shell: {number} electrons at {edge:.0f} eV")
print(f"model mean excitation energy {mean_excitation:.1f} eV")
print(f"Landau law: mode {landau_mode:.4f}, FWHM {landau_width:.4f} (units of xi)")

binding_gaps, landau_gaps, gauss_gaps = [], [], []
for thickness in (2e3, 1e4, 2e5, 1e6):
    xi = xi_rate * thickness
    kappa = xi / e_max
    mean = mean_loss(xi, e_max, beta2, shells)
    sigma = np.sqrt(xi * e_max * (1 - beta2 / 2))
    skew = (1 / 2 - beta2 / 3) / (1 - beta2 / 2)**1.5 / np.sqrt(kappa)
    low, high = max(-mean, -8 * sigma), 4 * sigma
    vavilov = make_density(vavilov_exponent(xi, e_max, beta2), kappa, e_max)
    bound = make_density(bound_exponent(xi), kappa, e_max)
    offset = landau_offset(kappa, beta2)
    grid = np.linspace(low, high, 1200)
    gaussian = np.exp(-grid**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))
    # the Gaussian may reach below zero loss, so its CDF starts with that mass
    left_mass = 0.5 * (1 + float(mp.erf(low / (sigma * np.sqrt(2)))))
    cdf_v = cumulative_trapezoid(vavilov(grid), grid, initial=0)
    cdf_b = cumulative_trapezoid(bound(grid), grid, initial=0)
    cdf_l = cumulative_trapezoid(landau_density(grid / xi - offset) / xi, grid, initial=0)
    cdf_g = left_mass + cumulative_trapezoid(gaussian, grid, initial=0)
    binding_gaps.append(np.max(np.abs(cdf_b - cdf_v)))
    print(f"--- layer {thickness:.0f} A = {thickness / 1e4:g} um")
    print(f"xi {xi:.1f} eV, kappa {kappa:.4f}, mean loss {mean:.0f} eV")
    print(f"largest CDF change from binding {binding_gaps[-1]:.4f}")
    if thickness < 5e3:
        continue
    landau_gaps.append(np.max(np.abs(cdf_l - cdf_v)))
    gauss_gaps.append(np.max(np.abs(cdf_g - cdf_v)))
    mode_v, width_v = mode_and_width(vavilov, low, high)
    mode_b, width_b = mode_and_width(bound, low, high)
    print(f"sigma {sigma:.0f} eV, skewness {skew:.3f}")
    print(f"most probable loss: Vavilov {mean + mode_v:.0f}, "
          f"Landau {mean + xi * (landau_mode + offset):.0f}, bound {mean + mode_b:.0f} eV")
    print(f"FWHM: Vavilov {width_v:.0f}, Landau {xi * landau_width:.0f}, "
          f"Gauss {2 * np.sqrt(2 * np.log(2)) * sigma:.0f}, bound {width_b:.0f} eV")
    print(f"largest CDF error: Landau {landau_gaps[-1]:.4f}, Gauss {gauss_gaps[-1]:.4f}")
    if thickness == 1e4:
        sample = simulate(rng, 200000, xi, e_max, beta2, shells) - mean
        gap_bound = cdf_gap_to_samples(sample, bound, low, 8 * sigma)
        assert gap_bound < 0.006        # sampling noise
        omega = np.geomspace(1e-6, 0.05, 200)
        change = np.abs(bound_exponent(xi)(1j * omega)
                        - vavilov_exponent(xi, e_max, beta2)(1j * omega))
        binding_scale = sum(f * edge * (soft + 1) for f, edge, soft in shells)
        assert np.all(change <= omega**2 * xi * binding_scale / 2 + 1e-10)
    if thickness == 2e5:
        fine = make_density(vavilov_exponent(xi, e_max, beta2), kappa, e_max, 1.5)
        grid_shift = abs(mode_and_width(fine, low, high)[1] - width_v)
        assert grid_shift < 1e-3 * width_v

assert landau_gaps[0] < landau_gaps[-1] and gauss_gaps[-1] < gauss_gaps[0]
assert binding_gaps[0] > 3 * binding_gaps[-1]


# ---- slowing inside the thickest layer: mean energy and variance along the path
def stopping(kinetic):
    b2, top, rate, bound_shells = beam(kinetic)
    return mean_loss(rate, top, b2, bound_shells)


def slowing(x, y):
    b2, top, rate, bound_shells = beam(y[0])
    slope = (stopping(y[0] * 1.001) - stopping(y[0] * 0.999)) / (0.002 * y[0])
    return [-stopping(y[0]), rate * top * (1 - b2 / 2) - 2 * slope * y[1]]


track = solve_ivp(slowing, (0, thickness), [beam_energy, 0.0], rtol=1e-9, atol=1e-3)
slowed_loss = beam_energy - track.y[0, -1]
slowed_sigma = np.sqrt(track.y[1, -1])

# ---- nuclear recoil and path lengthening in the thickest layer
nucleus_ratio = silicon_mass * const.atomic_mass / const.m_e
recoil_chance = kappa * atomic_number / nucleus_ratio
coulomb = HARTREE * BOHR
pv = (PROTON_REST + beam_energy) * beta2
screening = 0.8853 * BOHR / atomic_number**(1 / 3)
nucleus_radius = 1.2e-5 * silicon_mass**(1 / 3)
angle2 = (8 * np.pi * atom_density * thickness * (atomic_number * coulomb / pv)**2
          * np.log(screening / nucleus_radius))

print("--- neglected effects and numerical checks")
print(f"binding energy scale in the error bound {binding_scale:.0f} eV")
print(f"100 um with slowing: mean loss {slowed_loss:.0f} eV "
      f"({100 * (slowed_loss / mean - 1):+.2f} %)")
print(f"100 um with slowing: sigma {slowed_sigma:.0f} eV "
      f"({100 * (slowed_sigma / sigma - 1):+.2f} %)")
print(f"100 um: chance of nuclear recoil above maximum transfer {recoil_chance:.1e}")
print(f"100 um: relative path lengthening {angle2 / 4:.1e}")
print(f"20 um: FWHM shift on finer inversion grid {grid_shift:.1e} eV")
print(f"trajectory test, largest relative error {worst_collision:.1e}")
print(f"exponent test, largest absolute error {worst_exponent:.1e}")
print(f"simulation CDF gap: free {gap_free:.4f}, bound {gap_bound:.4f}")
print(f"Landau density error, kappa 0.02 and 0.002: "
      f"{thin_errors[0]:.5f}, {thin_errors[1]:.5f}")
print(f"Gauss density error, kappa 100 and 400: "
      f"{thick_errors[0]:.5f}, {thick_errors[1]:.5f}")
print("tests ok")
```

Output:

```
proton energy 1e+07 eV, beta^2 0.02098
silicon atoms 0.050 per A^3, Z 14
maximum transfer 21876.7 eV
xi per length 0.08507 eV/A
model shell: 4 electrons at 17 eV
model shell: 8 electrons at 250 eV
model shell: 2 electrons at 3200 eV
model mean excitation energy 166.9 eV
Landau law: mode -0.2228, FWHM 4.0186 (units of xi)
--- layer 2000 A = 0.2 um
xi 170.1 eV, kappa 0.0078, mean loss 1652 eV
largest CDF change from binding 0.0890
--- layer 10000 A = 1 um
xi 850.7 eV, kappa 0.0389, mean loss 8261 eV
largest CDF change from binding 0.0356
sigma 4291 eV, skewness 2.540
most probable loss: Vavilov 5685, Landau 5686, bound 5680 eV
FWHM: Vavilov 3414, Landau 3419, Gauss 10105, bound 3864 eV
largest CDF error: Landau 0.0379, Gauss 0.1765
--- layer 200000 A = 20 um
xi 17013.4 eV, kappa 0.7777, mean loss 165215 eV
largest CDF change from binding 0.0069
sigma 19191 eV, skewness 0.568
most probable loss: Vavilov 159528, Landau 164697, bound 159737 eV
FWHM: Vavilov 43887, Landau 68371, Gauss 45191, bound 44854 eV
largest CDF error: Landau 0.4062, Gauss 0.0385
--- layer 1000000 A = 100 um
xi 85066.9 eV, kappa 3.8885, mean loss 826074 eV
largest CDF change from binding 0.0057
sigma 42912 eV, skewness 0.254
most probable loss: Vavilov 820584, Landau 960395, bound 820767 eV
FWHM: Vavilov 100498, Landau 341854, Gauss 101051, bound 102665 eV
largest CDF error: Landau 0.8272, Gauss 0.0170
--- neglected effects and numerical checks
binding energy scale in the error bound 2145 eV
100 um with slowing: mean loss 854773 eV (+3.47 %)
100 um with slowing: sigma 44483 eV (+3.66 %)
100 um: chance of nuclear recoil above maximum transfer 1.1e-03
100 um: relative path lengthening 2.8e-04
20 um: FWHM shift on finer inversion grid 0.0e+00 eV
trajectory test, largest relative error 2.5e-04
exponent test, largest absolute error 2.9e-14
simulation CDF gap: free 0.0028, bound 0.0034
Landau density error, kappa 0.02 and 0.002: 0.01093, 0.00148
Gauss density error, kappa 100 and 400: 0.00477, 0.00237
tests ok
```
